# Counting macrospin equilibria with the Poincaré index theorem, part 2

A small, uniformly magnetized magnet is described by a unit vector $\mathbf m(t)$, the macrospin. We count and classify its equilibria under steady conditions. Fields are in tesla or millitesla, rates in 1/ns. The motion obeys
$$\dot{\mathbf m}=\mathbf v(\mathbf m)=\frac{\mathbf T+\alpha\,\mathbf m\times\mathbf T}{1+\alpha^2},\tag{2}$$
with $\mathbf T=-\gamma\,\mathbf m\times(\mathbf b+b_s\,\mathbf m\times\mathbf p)$. Here $\mathbf b$ is the effective field, $\gamma>0$ the magnitude of the gyromagnetic ratio, $\alpha$ the damping constant, $b_s$ the spin-torque field and $\mathbf p$ the unit vector of spin polarization. Equilibrium means $\mathbf T=0$: the total field in the bracket is $\lambda\mathbf m$ for some number $\lambda$.

At an equilibrium, $J$ is the linear map of the flow on the tangent plane, and $J_T$ is the one obtained from $\mathbf T$ alone. They are related by
$$Q=\begin{pmatrix}0&-1\\1&0\end{pmatrix},\qquad J=\frac{(1+\alpha Q)J_T}{1+\alpha^2}.$$
Saddles have $\det J<0$. For $\det J>0$ the point is a node if $(\operatorname{tr}J)^2\ge4\det J$, a center if $\operatorname{tr}J=0$, and a focus otherwise. Nodes and foci attract if $\operatorname{tr}J<0$ and repel if $\operatorname{tr}J>0$.

The index of an isolated equilibrium is the number of turns the velocity makes on a small counterclockwise circle around it. It is $+1$ for nodes, foci and centers and $-1$ for saddles. If every equilibrium is nondegenerate ($\det J\ne0$), the numbers of nodes $N$, foci $F$, centers $C$ and saddles $S$ satisfy
$$N+F+C-S=2.\tag{7}$$

Without spin torque, let $\mathbf b=-\nabla g$, where $g$ is the energy density divided by the saturation magnetization. The Hessian of the energy on the sphere, for orthonormal tangent vectors $\mathbf e_i$, is
$$H_{ij}=\mathbf e_i\cdot(\nabla\nabla g)\,\mathbf e_j+\lambda\delta_{ij},$$
and
$$\det J=\frac{\gamma^2\det H}{1+\alpha^2},\qquad \operatorname{tr}J=-\frac{\alpha\gamma\operatorname{tr}H}{1+\alpha^2}.\tag{9}$$
An extremum whose Hessian eigenvalues are $k_1,k_2$ is a node if
$$\alpha^2(k_1-k_2)^2\ge4k_1k_2.\tag{10}$$

**(g) A thin film has the anisotropy field $\mathbf b=(B_km_x,\,0,\,-B_dm_z)$, with $B_k=35$ mT, $B_d=800$ mT and $\alpha=0.01$. Find and classify its equilibria without field or current.**

*Solution.* Equilibrium requires $\mathbf b=\lambda\mathbf m$. The three coefficients $B_k,0,-B_d$ are different, so $\mathbf m$ must lie along an axis. That gives six points. At each, the Hessian eigenvalues are $\lambda$ minus the coefficients of the two other axes:

- at $\pm x$: $\lambda=35$ mT, eigenvalues 35 and 835 mT, minima;
- at $\pm y$: $\lambda=0$, eigenvalues $-35$ and 800 mT, saddles;
- at $\pm z$: $\lambda=-800$ mT, eigenvalues $-835$ and $-800$ mT, maxima.

The count is $4-2=2$. Without damping the four extrema are centers. Small oscillations about $\pm x$ then have angular frequency $\sqrt{\det J}=\gamma\sqrt{k_1k_2}$. With $\gamma=176.09$ rad/(ns T), the frequency is $176.09\sqrt{0.035\times0.835}/2\pi=4.79$ GHz.

By (10), the minima become nodes only if $\alpha\ge2\sqrt{35\times835}/800\approx0.43$. At $\alpha=0.01$ they are foci. Raising $\alpha$ to 0.5, a value chosen for illustration and far above that of such films, gives two nodes, two foci and two saddles. The maxima stay foci because their two eigenvalues are nearly equal.

The relation is not tied to quadratic energies. Take $b_i=cm_i^3$ with $c=50$ mT. Equilibrium requires $cm_i^3=\lambda m_i$, so each component is zero or has one common magnitude. This leaves $3^3-1=26$ directions. The numerical classification at $\alpha=0.01$ finds 14 foci and 12 saddles, again a difference of two.

**(h) Apply a field $\mathbf B$ to the film, opposed to $+x$ and slightly tilted. How can all equilibria be found without using the index theorem, and what happens as the field grows?**

*Solution.* Collect the parts of the total field that are linear in $\mathbf m$ in a matrix $A$. Equilibrium means $A\mathbf m+\mathbf B=\lambda\mathbf m$, or $(\lambda-A)\mathbf m=\mathbf B$. If $\lambda$ is not an eigenvalue of $A$, then $\mathbf m=\operatorname{adj}(\lambda-A)\mathbf B/\det(\lambda-A)$, where adj denotes the adjugate matrix. The condition $|\mathbf m|=1$ becomes
$$[\det(\lambda-A)]^2=|\operatorname{adj}(\lambda-A)\mathbf B|^2.\tag{11}$$
The left side has degree six in $\lambda$ and the right side degree four. Each real root gives one equilibrium, so there are at most six of this kind. For the film without current $A$ is diagonal. If $\lambda$ were equal to one of its coefficients, the corresponding component of $(\lambda-A)\mathbf m=\mathbf B$ would require that component of $\mathbf B$ to vanish. The fields used below have three nonzero components, so no equilibrium is missed.

For a field of 15 mT along $(-0.980,\,0.170,\,0.100)$, the six equilibria are as follows.

| $\mathbf m$ | $\det J$ (1/ns²) | $\operatorname{tr}J$ (1/ns) |
|---|---|---|
| $(-0.999,\,0.051,\,0.002)$ | 1308 | $-1.58$ |
| $(0.992,\,0.126,\,0.002)$ | 499 | $-1.48$ |
| $(0.018,\,-0.003,\,1.000)$ | 20628 | 2.87 |
| $(0.018,\,-0.003,\,-1.000)$ | 20780 | 2.88 |
| $(0.389,\,-0.921,\,0.002)$ | $-802$ | $-1.35$ |
| $(0.458,\,0.889,\,0.002)$ | $-617$ | $-1.37$ |

The first four are foci, two attracting and two repelling. The last two are saddles. The point near $+x$ is a metastable minimum, opposed to the field.

At 40 mT in the same direction, three foci and one saddle remain. The metastable minimum has gone, as a short argument shows. The field component along $x$ is $-0.980\times40=-39.2$ mT, so an equilibrium with $m_x>0$ has
$$\lambda=35-\frac{39.2}{m_x}\ \text{mT}\le-4.2\ \text{mT}.$$
Take the unit tangent vector $\mathbf e$ that lies in the film plane. The energy curvature along it is $\lambda-B_ke_x^2<0$, so the point is not a minimum. A magnet that was resting near $+x$ must leave. The index sum allows the minimum to disappear only if the rest of the count adjusts, and here the number of saddles has fallen by one.

At 1500 mT two foci and no saddle are left, the smallest number that (7) permits.

A wider test used 300 random models with three anisotropy coefficients, a field, a spin torque with random $\mathbf p$, and $\alpha$ between 0 and 1. The coefficients were drawn from the standard normal distribution. The field components were too, times a common factor between 0.05 and 1, and $b_s$ was drawn from a normal distribution with mean zero and standard deviation 0.5. Equation (11) gave two equilibria in 179 models, four in 82 and six in 39. The difference in (7) was two in every one.

**(i) Remove the field and send a current with $\mathbf p=-\hat{\mathbf x}$ through the film. When does $+x$ lose its stability, and does the count change?**

*Solution.* First relate $b_s$ to the current density $j$. Electrons arrive at the rate $j/e$ per unit area. With polarization efficiency $\eta$, each brings on average $\eta\hbar/2$ of spin, whose transverse part is taken to be fully absorbed. The film holds angular momentum $M_st/\gamma$ per unit area, where $M_s$ is its magnetization and $t$ its thickness. The ratio is the turning rate $\gamma b_s$, hence
$$b_s=\frac{\hbar\eta j}{2eM_st}.$$
For $\eta=0.6$, $M_s=1.0$ MA/m and $t=2.5$ nm, a current density of 8.0 MA/cm² gives $b_s=6.32$ mT.

Near $+x$ write $\mathbf m=(1,y,z)$. To first order the field is $(B_k,0,-B_dz)$. The $y$ and $z$ components of $\mathbf m\times\mathbf b$ are $(B_k+B_d)z=k_2z$ and $-B_ky=-k_1y$. The spin torque is $\gamma b_s[\mathbf p-\mathbf m(\mathbf m\cdot\mathbf p)]=\gamma b_s(\mathbf m-\hat{\mathbf x})$, which is $\gamma b_s(y,z)$ and pushes away from $+x$. Thus
$$J_T=\gamma\begin{pmatrix}b_s&-k_2\\k_1&b_s\end{pmatrix},\qquad QJ_T=\gamma\begin{pmatrix}-k_1&-b_s\\b_s&-k_2\end{pmatrix}.$$
With part (f),
$$\det J=\frac{\gamma^2(b_s^2+k_1k_2)}{1+\alpha^2},\qquad \operatorname{tr}J=\frac{\gamma[2b_s-\alpha(k_1+k_2)]}{1+\alpha^2}.\tag{12}$$

The trace vanishes at $b_s=\alpha(k_1+k_2)/2=0.01\times870/2=4.35$ mT. The corresponding current density is $8.0\times4.35/6.32=5.51$ MA/cm². At this current $+x$ is a linear center. The census is then three foci, one center and two saddles.

At 8.0 MA/cm² the trace is $+0.69$/ns, and $+x$ is a repelling focus. At $-x$ the sign of $b_s$ in (12) is reversed, because a half turn about $z$ carries $-x$ to $+x$ and $\mathbf p$ to $-\mathbf p$. There the trace is $-3.76$/ns, and the focus attracts. The determinant stays positive throughout, so the loss of stability is invisible to the index. This linear result does not say where a spin leaving $+x$ finally goes.

The other equilibria can disappear at a much larger current. For any $\mathbf m$ we have $\mathbf m\times\mathbf p=(0,-m_z,m_y)$, so the $y$ and $z$ components of the equilibrium condition are
$$-b_sm_z=\lambda m_y,\qquad b_sm_y-B_dm_z=\lambda m_z.$$
Eliminating the components gives $\lambda^2+B_d\lambda+b_s^2=0$, with
$$\lambda=\tfrac12\Big[-B_d\pm\sqrt{B_d^2-4b_s^2}\Big].$$
This holds whenever $m_y$ and $m_z$ are not both zero. Real roots are negative, so the $x$ component of the condition, $B_km_x=\lambda m_x$, forces $m_x=0$. Every equilibrium other than $\pm x$ therefore lies in the $y$–$z$ plane. For $b_s<B_d/2$ there are two real directions, each giving two opposite points. At $b_s=B_d/2$ the directions merge, and beyond it they do not exist.

The census just below, at $0.99\,B_d/2$, is four foci and two saddles. Just above, at $1.01\,B_d/2$, it is two foci and no saddle. Two points of index $+1$ and two of index $-1$ have annihilated, so the sum is still 2.

**(j) What can happen if an equilibrium is degenerate?**

*Solution.* Then (7) is no longer guaranteed, because a degenerate point may have an index other than $\pm1$, or may not be isolated. Three cases show what can happen. In the first two the remaining nondegenerate points still satisfy (7); in the third it fails.

At $b_s=B_d/2$ in part (i), a circle around a merged point has the winding of the node and saddle that met there, $1-1=0$. The node was a focus until just before the merger: $\det J$ tends to zero there while $\operatorname{tr}J$ does not, so the eigenvalues become real first. Such a point counts as an equilibrium but adds nothing to the index sum. The two foci at $\pm x$ supply the whole 2.

If $B_k=0$, with no applied field or current, every direction in the film plane is an equilibrium. They form a circle, so none of them is isolated and none has an index of its own. The poles $\pm z$ remain isolated maxima of index $+1$ and already supply the 2, so the circle as a whole adds nothing.

The third case has a single equilibrium. Take a spin without anisotropy, a field $B\hat{\mathbf x}$, $\mathbf p=\hat{\mathbf y}$ and $b_s=B>0$. The total field is
$$B(\hat{\mathbf x}+\mathbf m\times\hat{\mathbf y})=B(1-m_z,\,0,\,m_x).$$
At equilibrium the bracket equals $\mu\mathbf m$. Its scalar product with $\mathbf m$ gives $\mu=m_x$. The third component then requires $m_x=m_xm_z$. If $m_x\ne0$, this gives $m_z=1$, which contradicts $|\mathbf m|=1$. So $m_x=0$, and the first component gives $m_z=1$. The north pole is the only equilibrium.

Near it $1-m_z\approx(m_x^2+m_y^2)/2$. The cross product in $\mathbf T$ gives, to leading order,
$$T_x=-\gamma Bm_xm_y,\qquad T_y=\tfrac12\gamma B(m_x^2-m_y^2),$$
$$T_x+iT_y=\tfrac{i}{2}\gamma B\,(m_x+im_y)^2.$$
There is no linear term, so $J=0$. The square turns twice, and the index is 2. Damping multiplies the leading term by the nonzero constant $(1+i\alpha)/(1+\alpha^2)$ and leaves the index unchanged. The index sum survives, but the count of types does not.

**(k) How far does the example resemble a real memory element?**

*Solution.* The parameters are rough values for an in-plane CoFeB/MgO free layer, here an ellipse of $100\times50$ nm. The value of $B_k$ is chosen, not derived from this shape: a uniformly magnetized elliptic disc with the size and $M_s$ used here would have about 57 mT from its shape alone. The value of $B_d$ is chosen too: the same disc would have about 1040 mT from its shape, so 800 mT presupposes a perpendicular anisotropy of roughly 240 mT, such as an interface can supply. With the chosen 35 mT, the energy barrier is about 40 times the thermal energy at 300 K, and the thermal in-plane angle about $\pm x$ is about 6° rms. Real magnetization therefore wanders around an equilibrium.

Uniformity is a doubtful assumption at this size. For a rough exchange stiffness of 15 pJ/m, a half-wave variation along a strip 100 nm long costs an exchange field of about 30 mT; the lowest nonuniform mode of the ellipse itself, with free edges, costs about 42 mT. Both are comparable with $B_k$ and far below $B_d$. A real film can have nonuniform states, which (7) does not count.

At 8.0 MA/cm² a resistance–area product of 5 Ω µm² gives 0.40 V across the barrier. A rough heat-flow estimate gives a temperature rise of 80 K, which would lower $M_s$ and the anisotropies; the census does not include this. The Oersted field of a uniform current is about 2.5 mT at the rim of a circular pillar 100 nm across and about 1.7 mT at the rim of this ellipse; it is also left out.

Three other corrections were included together: a field-like torque of 1.3 mT, a 16 mT reduction of $B_d$ by the voltage, and a stray field of 2.0 mT. The census remained four foci and two saddles. The sign of the voltage effect depends on the polarity and the interface; a reduction is assumed here. Its size is proportional to the voltage, so at the threshold current of part (i) it is only about 11 mT. By (12), this alone lowers the threshold by about $11/870$, or 1.3%.

The annihilation in part (i) would need about 500 MA/cm² and 25 V. A barrier about 1 nm thick withstands only something of the order of a volt, so that transition belongs to the model and not to the device. The rough material inputs are listed in the numerical output.

## Table of computed values

```
random models passed: 300
  with 2, 4, 6 equilibria: 179 82 39
in-plane anisotropy field 35 mT
out-of-plane field 800 mT, damping 0.01
Ms 1.0 MA/m, polarization 0.6
size 100 x 50 x 2.5 nm
gamma 176.09 rad/(ns T)
small-angle frequency 4.79 GHz
current used 8.0 MA/cm2, b_s 6.32 mT
threshold b_s 4.35 mT, current 5.51 MA/cm2
N nodes, F foci, C centers, S saddles
no damping: N0 F0 C4 S2, N+F+C-S=2
damping 0.01: N0 F4 C0 S2, N+F+C-S=2
damping 0.5: N2 F2 C0 S2, N+F+C-S=2
field direction -0.980 +0.170 +0.100
field 15 mT: N0 F4 C0 S2, N+F+C-S=2
field 40 mT: N0 F3 C0 S1, N+F+C-S=2
field 1500 mT: N0 F2 C0 S0, N+F+C-S=2
threshold current: N0 F3 C1 S2, N+F+C-S=2
current used: N0 F4 C0 S2, N+F+C-S=2
b_s = 0.99 Bd/2: N0 F4 C0 S2, N+F+C-S=2
b_s = 1.01 Bd/2: N0 F2 C0 S0, N+F+C-S=2
equilibria at 15 mT, no current:
 m=(+0.018,-0.003,-1.000) det=20779.6/ns^2 tr=+2.884/ns focus
 m=(+0.018,-0.003,+1.000) det=20627.5/ns^2 tr=+2.873/ns focus
 m=(-0.999,+0.051,+0.002) det=1307.5/ns^2 tr=-1.583/ns focus
 m=(+0.992,+0.126,+0.002) det=498.8/ns^2 tr=-1.479/ns focus
 m=(+0.389,-0.921,+0.002) det=-802.4/ns^2 tr=-1.347/ns saddle
 m=(+0.458,+0.889,+0.002) det=-617.3/ns^2 tr=-1.370/ns saddle
equilibria at the current used, no field:
 m=(+0.000,-0.008,-1.000) det=20706.3/ns^2 tr=+2.878/ns focus
 m=(+0.000,+0.008,+1.000) det=20706.3/ns^2 tr=+2.878/ns focus
 m=(-0.000,-1.000,-0.008) det=-869.2/ns^2 tr=-1.347/ns saddle
 m=(-0.000,+1.000,+0.008) det=-869.2/ns^2 tr=-1.347/ns saddle
 m=(+1.000,+0.000,+0.000) det=907.3/ns^2 tr=+0.693/ns focus
 m=(-1.000,+0.000,+0.000) det=907.3/ns^2 tr=-3.757/ns focus
cubic, 26 points: N0 F14 C0 S12, N+F+C-S=2
lone degenerate equilibrium: index 2
rough: A 15 pJ/m, RA 5 ohm um2, VCMA 50 fJ/(V m)
rough: barrier 1.0 nm, field-like ratio 0.2
rough: heat path 50 nm, 20 W/(m K)
energy barrier/kT at 300 K: 41.5
thermal rms in-plane angle 6.3 deg
exchange field, first nonuniform mode 29.6 mT
Oersted field bound 2.51 mT
field-like torque field 1.26 mT
voltage shift of out-of-plane field 16.0 mT
barrier voltage 0.40 V, heating 80 K
annihilation: 506 MA/cm2, 25.3 V
stray field added 2.0 mT
with corrections: N0 F4 C0 S2, N+F+C-S=2
```
